# Phase averages for coherent scatterers in series and one-dimensional localisation: test program

```python
"""
Two coherent one-channel scatterers in series, round-trip phase uniform.
Result under test:
  <ln T> = ln T1 + ln T2
  <1/T>  = (1 + R1 R2)/(T1 T2)  >  exp(<ln 1/T>) = 1/(T1 T2)
and, for N equal scatterers with independent uniform phases,
  <ln T_N> = N ln T1,  <1/T_N> = (1 + ((1+R)/(1-R))^N)/2.
T, R: transmission and reflection probabilities; r, t: amplitudes.
Energies in meV, lengths in nm. Barriers are rectangular; the wave
equation is solved for the whole structure and then averaged over the gap.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import spence

rng = np.random.default_rng(7)
mass = 0.067            # effective mass / free electron mass
E_F = 10.0              # energy above the subband edge, meV
width = 2.0             # barrier thickness, nm
V_A, V_B = 75.0, 100.0  # barrier heights, meV
gap0 = 100.0            # smallest gap, nm
h2m = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e21  # hbar^2/2m, meV nm^2
k_F = np.sqrt(E_F / h2m)
hbar_v = 2 * h2m * k_F
half_wave = np.pi / k_F


def dilog(x):
    return spence(1 - x)


def scatter(E, segments):
    """Amplitudes r, t of piecewise constant segments (V, length, mass ratio).
    The pair (psi, psi'/mass ratio) is carried from left to right."""
    a, b, c, d = 1.0, 0.0, 0.0, 1.0
    for V, length, mu in segments:
        q = np.sqrt(mu * (E - V) / h2m + 0j)
        co, si = np.cos(q * length), np.sin(q * length)
        s12, s21 = mu * si / q, -q * si / mu
        a, b, c, d = (co * a + s12 * c, co * b + s12 * d,
                      s21 * a + co * c, s21 * b + co * d)
    k = np.sqrt(E / h2m)
    P, Q = 1j * k * a - c, 1j * k * d + k**2 * b
    r = (Q - P) / (Q + P)
    t = (2 * a * Q + 2j * k * b * P) / (Q + P)
    return r, t


def barrier(V, mu=1.0):
    return (V, width, mu)


# ---- single barriers, checked against the closed tunnelling formula
r_A, t_A = scatter(E_F, [barrier(V_A)])
r_B, t_B = scatter(E_F, [barrier(V_B)])
T1, T2 = abs(t_A)**2, abs(t_B)**2
R1, R2 = 1 - T1, 1 - T2
for V, r, t in ((V_A, r_A, t_A), (V_B, r_B, t_B)):
    kappa = np.sqrt((V - E_F) / h2m)
    closed = 1 / (1 + (V * np.sinh(kappa * width))**2 / (4 * E_F * (V - E_F)))
    assert abs(abs(t)**2 - closed) < 1e-11
    assert abs(abs(t)**2 + abs(r)**2 - 1) < 1e-11

# ---- whole double barrier, gap swept over half a wavelength
M = 20000
gaps = gap0 + half_wave * np.arange(M) / M
T = abs(scatter(E_F, [barrier(V_A), (0.0, gaps, 1.0), barrier(V_B)])[1])**2
a = np.sqrt(R1 * R2)
theta = 2 * k_F * gaps + np.angle(r_A * r_B)
assert np.allclose(T, T1 * T2 / (1 + a**2 - 2 * a * np.cos(theta)), rtol=1e-9)
mean_ln, mean_inv, mean_T = np.log(T).mean(), (1 / T).mean(), T.mean()
median_inv, var_ln = np.median(1 / T), np.log(T).var()
geo_inv = np.exp(-mean_ln)
frac_above = np.mean(1 / T > 1 / (T1 * T2))
assert abs(mean_ln - np.log(T1) - np.log(T2)) < 1e-9
assert abs(mean_inv - (1 + R1 * R2) / (T1 * T2)) < 1e-8
assert abs(mean_T - T1 * T2 / (1 - R1 * R2)) < 1e-9
assert abs((1 - mean_T) / mean_T - R1 / T1 - R2 / T2) < 1e-8
assert abs(var_ln - 2 * dilog(R1 * R2)) < 1e-8
# grid medians and fractions are limited by the phase step
assert abs(median_inv / mean_inv - 1) < 1e-3
assert abs(frac_above - 0.5 - np.arcsin(a / 2) / np.pi) < 1e-3
assert abs(T.max() - T1 * T2 / (1 - a)**2) < 1e-5
assert abs(T.min() - T1 * T2 / (1 + a)**2) < 1e-5


# ---- chains of barrier A built from amplitudes on the two sides
def add_barrier(wave, phi):
    C, D = wave[0] * np.exp(-1j * phi), wave[1] * np.exp(1j * phi)
    return (C - r_A * D) / t_A, (r_A * C + (t_A**2 - r_A**2) * D) / t_A


first = (1 / t_A, r_A / t_A)
n_phi = 56
phi = np.pi * np.arange(n_phi) / n_phi
wave = first
for p in (phi[:, None, None], phi[None, :, None], phi[None, None, :]):
    wave = add_barrier(wave, p)
T4 = 1 / abs(wave[0])**2


def mean_inverse(N):
    return (1 + ((1 + R1) / (1 - R1))**N) / 2


ohm4 = 1 / (1 + 4 * R1 / T1)
assert abs(np.log(T4).mean() - 4 * np.log(T1)) < 1e-6
assert abs((1 / T4).mean() / mean_inverse(4) - 1) < 1e-9
assert T4.mean() < ohm4 - 1e-3

# ---- long random chains, sampled
samples, N_ex, N_long = 100000, 10, 40
wave = tuple(x * np.ones(samples) for x in first)
logs = {}
for n in range(2, N_long + 1):
    wave = add_barrier(wave, rng.uniform(0, np.pi, samples))
    if n in (N_ex, 20, N_long):
        logs[n] = -2 * np.log(abs(wave[0]))
for n, values in logs.items():
    error = values.std() / np.sqrt(samples)
    assert abs(values.mean() - n * np.log(T1)) < 5 * error
slope = (logs[N_long].var() - logs[20].var()) / (N_long - 20)
assert abs(slope / (2 * dilog(R1)) - 1) < 0.06  # sampling error of variances
spread = {n: logs[n].std() / abs(logs[n].mean()) for n in (N_ex, N_long)}
assert spread[N_long] < 0.65 * spread[N_ex]
median_ex = np.exp(-np.median(logs[N_ex]))
geo_ex = T1**(-N_ex)
above_ex = np.mean(-logs[N_ex] > np.log(mean_inverse(N_ex)))
assert abs(np.log(median_ex / geo_ex)) < 1 and above_ex < 0.25

# ---- equal phases inside a Bloch band: no exponential decay
theta_fixed = 0.5
wave, periodic = first, [-np.log(T1)]
for n in range(2, N_long + 1):
    wave = add_barrier(wave, theta_fixed / 2 - np.angle(r_A))
    periodic.append(2 * np.log(abs(wave[0])))
assert max(periodic) < 1.5 < N_long * np.log(1 / T1)


# ---- neglected effects
def thermal_average(kT, make_segments, points=1201):
    x = np.linspace(-15, 15, points)[None, :]
    weight = 1 / np.cosh(x / 2)**2
    TE = abs(scatter(E_F + kT * x, make_segments)[1])**2
    fine = (TE * weight).sum(1) / weight.sum()
    coarse = (TE * weight)[:, ::2].sum(1) / weight[:, ::2].sum()
    return fine, coarse, TE[:, points // 2]


kB = sc.k / sc.e * 1e3
thermal_shift = {}
sweep = gap0 + half_wave * np.arange(200)[:, None] / 200
for kelvin in (0.3, 4.2):
    fine, coarse, _ = thermal_average(
        kB * kelvin, [barrier(V_A), (0.0, sweep, 1.0), barrier(V_B)])
    assert abs(np.log(fine / coarse).mean()) < 1e-6
    thermal_shift[kelvin] = np.log(fine).mean() - np.log(T1 * T2)
assert abs(thermal_shift[0.3]) < 0.05 < thermal_shift[4.2]

wires = 300
segments = [barrier(V_A)]
for n in range(N_ex - 1):
    random_gap = gap0 + half_wave * rng.uniform(size=(wires, 1))
    segments += [(0.0, random_gap, 1.0), barrier(V_A)]
fine, coarse, cold = thermal_average(kB * 0.3, segments)
chain_shift = np.log(fine / cold)
chain_error = chain_shift.std() / np.sqrt(wires)
mesh_shift = np.log(fine / coarse).mean()
assert abs(mesh_shift) < 0.02

# Gaussian gap spread centred on a resonance, the worst case
sigma = 10.0
arg = np.angle(r_A * r_B)
turns = np.ceil((2 * k_F * 110 + arg) / (2 * np.pi))
centre = (2 * np.pi * turns - arg) / (2 * k_F)
u = np.linspace(-8, 8, 3201)
g = np.exp(-u**2 / 2)
TG = abs(scatter(E_F, [barrier(V_A), (0.0, centre + sigma * u, 1.0),
                       barrier(V_B)])[1])**2
gauss_shift = (g * np.log(TG)).sum() / g.sum() - np.log(T1 * T2)
n = np.arange(1, 60)
series = 2 * np.sum(a**n / n * np.exp(-2 * (n * k_F * sigma)**2))
assert abs(gauss_shift - series) < 1e-6

# dephasing damps the n-th phase harmonic by damp^n and keeps <T>
L_phi = 5000.0
damp = np.exp(-2 * gap0 / L_phi)
harmonic = np.arange(M // 2 + 1)
T_deph = np.fft.irfft(np.fft.rfft(T) * damp**harmonic, M)
deph_shift = np.log(T_deph).mean() - np.log(T1 * T2)
assert abs(deph_shift - np.log((1 - (a * damp)**2) / (1 - a**2))) < 1e-8

mass_barrier = 0.075
T1_heavy = abs(scatter(E_F, [barrier(V_A, mass_barrier / mass)])[1])**2
wire_width, gate, eps_r = 20.0, 50.0, 12.9
subband_gap = 3 * h2m * (np.pi / wire_width)**2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e12 / hbar_v
K = (1 + 4 * coulomb * np.log(2 * gate / (wire_width / 2)) / np.pi)**-0.5
exponent = 1 / K - 1
suppression = (kB * 0.3 / E_F)**exponent

# ---- output
R_q = sc.h / (2 * sc.e**2) / 1e3
pitch = gap0 + half_wave / 2 + width
xi = pitch / np.log(1 / T1)
print(f"mass {mass} m_e, energy {E_F} meV, barrier width {width} nm")
print(f"barrier heights A, B: {V_A}, {V_B} meV; smallest gap {gap0} nm")
print(f"k_F = {k_F:.4f} 1/nm; half wavelength = {half_wave:.2f} nm")
print(f"T1, R1 (barrier A) = {T1:.4f}, {R1:.4f}")
print(f"T2, R2 (barrier B) = {T2:.4f}, {R2:.4f}")
print(f"R1*R2 = {R1*R2:.4f}; a = sqrt(R1 R2) = {a:.4f}")
print(f"pair: largest T = {T.max():.4f}, smallest T = {T.min():.4f}")
print(f"ln T1 = {np.log(T1):.4f}, ln T2 = {np.log(T2):.4f}")
print(f"pair: <ln T> from wave equation = {mean_ln:.4f}")
print(f"pair: sum ln T1 + ln T2 = {np.log(T1*T2):.4f}")
print(f"pair: standard deviation of ln T = {np.sqrt(var_ln):.4f}")
print(f"pair: <1/T> = {mean_inv:.4f}; median 1/T = {median_inv:.4f}")
print(f"pair: geometric mean of 1/T = {geo_inv:.4f}")
print(f"pair: mean / geometric mean = {mean_inv/geo_inv:.4f}")
print(f"pair: fraction of phases above geometric mean = {frac_above:.4f}")
print(f"pair: <T> = {mean_T:.4f}; 1/<T> = {1/mean_T:.4f}")
print(f"h/(2e^2) = {R_q:.4f} kOhm")
print(f"pair: mean resistance = {R_q*mean_inv:.2f} kOhm")
print(f"pair: geometric mean resistance = {R_q*geo_inv:.2f} kOhm")
print(f"4 barriers A: <T> = {T4.mean():.4f}, Ohmic value = {ohm4:.4f}")
print(f"4 barriers A: <1/T> by quadrature = {(1/T4).mean():.3f}")
print(f"4 barriers A: <1/T> by formula = {mean_inverse(4):.3f}")
print(f"chain: mean pitch = {pitch:.2f} nm; xi = {xi:.1f} nm")
print(f"chain N={N_ex}: length N*pitch = {N_ex*pitch:.0f} nm")
print(f"chain N={N_ex}: <ln T> sampled = {logs[N_ex].mean():.3f}")
print(f"chain N={N_ex}: N ln T1 = {N_ex*np.log(T1):.3f}")
print(f"chain N={N_ex}: geometric mean 1/T = {geo_ex:.4g}")
print(f"chain N={N_ex}: median 1/T sampled = {median_ex:.4g}")
print(f"chain N={N_ex}: mean 1/T by formula = {mean_inverse(N_ex):.4g}")
print(f"chain N={N_ex}: mean/geometric = {mean_inverse(N_ex)/geo_ex:.2f}")
print(f"chain N={N_ex}: fraction of wires above mean = {above_ex:.3f}")
print(f"chain N={N_ex}: geometric resistance = {R_q*geo_ex/1e3:.2f} MOhm")
print(f"chain N={N_ex}: mean resistance = "
      f"{R_q*mean_inverse(N_ex)/1e3:.1f} MOhm")
print(f"variance of ln T per added barrier, sampled = {slope:.3f}")
print(f"variance per added barrier, 2 Li2(R1) = {2*dilog(R1):.3f}")
print(f"relative spread of ln T, N={N_ex}: {spread[N_ex]:.3f}; "
      f"N={N_long}: {spread[N_long]:.3f}")
print(f"equal phases {theta_fixed} rad, up to N={N_long}: "
      f"largest -ln T = {max(periodic):.3f}")
print(f"random phases, N={N_long}: -<ln T> = {-logs[N_long].mean():.2f}")
print(f"pair: thermal shift of <ln T>, 0.3 K = {thermal_shift[0.3]:.4f}")
print(f"pair: thermal shift of <ln T>, 4.2 K = {thermal_shift[4.2]:.4f}")
print(f"chain N={N_ex}: thermal shift of <ln T>, 0.3 K = "
      f"{chain_shift.mean():.2f} +- {chain_error:.2f} ({wires} wires)")
print(f"chain: shift on halving the energy mesh = {mesh_shift:.1e}")
print(f"gap spread {sigma} nm: largest shift of <ln T> = {gauss_shift:.4f}")
print(f"dephasing length {L_phi:.0f} nm (assumed): "
      f"shift of <ln T> for smallest gap = {deph_shift:.4f}")
print(f"barrier mass {mass_barrier} m_e: T1 becomes {T1_heavy:.4f}")
print(f"wire width {wire_width} nm: second subband {subband_gap:.1f} meV up")
print(f"gate distance {gate} nm, relative permittivity {eps_r}")
print(f"Coulomb coupling e^2/(4 pi eps hbar v) = {coulomb:.2f}")
print(f"Luttinger parameter (estimate) = {K:.2f}; exponent = {exponent:.2f}")
print(f"long wire: Coulomb factor (kT/E)^exponent, 0.3 K = {suppression:.3f}")
print("no test failed")
```

Printed output:

```
mass 0.067 m_e, energy 10.0 meV, barrier width 2.0 nm
barrier heights A, B: 75.0, 100.0 meV; smallest gap 100.0 nm
k_F = 0.1326 1/nm; half wavelength = 23.69 nm
T1, R1 (barrier A) = 0.4652, 0.5348
T2, R2 (barrier B) = 0.3162, 0.6838
R1*R2 = 0.3657; a = sqrt(R1 R2) = 0.6047
pair: largest T = 0.9415, smallest T = 0.0571
ln T1 = -0.7652, ln T2 = -1.1513
pair: <ln T> from wave equation = -1.9165
pair: sum ln T1 + ln T2 = -1.9165
pair: standard deviation of ln T = 0.9011
pair: <1/T> = 9.2829; median 1/T = 9.2829
pair: geometric mean of 1/T = 6.7974
pair: mean / geometric mean = 1.3657
pair: fraction of phases above geometric mean = 0.5978
pair: <T> = 0.2319; 1/<T> = 4.3118
h/(2e^2) = 12.9064 kOhm
pair: mean resistance = 119.81 kOhm
pair: geometric mean resistance = 87.73 kOhm
4 barriers A: <T> = 0.1356, Ohmic value = 0.1786
4 barriers A: <1/T> by quadrature = 59.714
4 barriers A: <1/T> by formula = 59.714
chain: mean pitch = 113.85 nm; xi = 148.8 nm
chain N=10: length N*pitch = 1138 nm
chain N=10: <ln T> sampled = -7.637
chain N=10: N ln T1 = -7.652
chain N=10: geometric mean 1/T = 2105
chain N=10: median 1/T sampled = 2233
chain N=10: mean 1/T by formula = 7.632e+04
chain N=10: mean/geometric = 36.26
chain N=10: fraction of wires above mean = 0.126
chain N=10: geometric resistance = 27.17 MOhm
chain N=10: mean resistance = 985.0 MOhm
variance of ln T per added barrier, sampled = 1.283
variance per added barrier, 2 Li2(R1) = 1.262
relative spread of ln T, N=10: 0.402; N=40: 0.226
equal phases 0.5 rad, up to N=40: largest -ln T = 0.843
random phases, N=40: -<ln T> = 30.58
pair: thermal shift of <ln T>, 0.3 K = 0.0030
pair: thermal shift of <ln T>, 4.2 K = 0.2966
chain N=10: thermal shift of <ln T>, 0.3 K = 0.49 +- 0.04 (300 wires)
chain: shift on halving the energy mesh = -1.7e-04
gap spread 10.0 nm: largest shift of <ln T> = 0.0359
dephasing length 5000 nm (assumed): shift of <ln T> for smallest gap = 0.0434
barrier mass 0.075 m_e: T1 becomes 0.4530
wire width 20.0 nm: second subband 42.1 meV up
gate distance 50.0 nm, relative permittivity 12.9
Coulomb coupling e^2/(4 pi eps hbar v) = 0.74
Luttinger parameter (estimate) = 0.56; exponent = 0.78
long wire: Coulomb factor (kT/E)^exponent, 0.3 K = 0.010
no test failed
```
